# Wave number and energy in the one-gap Lamé crystal: test program

```python
"""
Result under test, for H = -d^2/dx^2 + 2 m sn^2(x,m), 0 < m < 1:
    |dk/dE| = |E-c| / (2 sqrt(|P(E)|)),
    P(E) = (E-m)(E-1)(E-1-m),   c = m + E(m)/K(m).
m: elliptic parameter (squared modulus); K(m), E(m): complete elliptic
integrals of the first and second kind; k: Bloch wave number in the extended
zone; L = 2 K(m): period. In the gap k = pi/L + i kappa.
Reduced units: length l, energy hbar^2/(2 M l^2), M the particle mass.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import ellipe, ellipj, ellipk


def centre(m):
    return m + ellipe(m) / ellipk(m)


def cubic(energy, m):
    return (energy - m) * (energy - 1) * (energy - 1 - m)


def slope_formula(energy, m):
    return abs(energy - centre(m)) / (2 * np.sqrt(abs(cubic(energy, m))))


def product_function(x, energy, m):
    return energy - 1 - m + m * ellipj(x, m)[0] ** 2


def half_trace(energy, m):
    """Half the trace of the one-period transfer matrix, by integration."""
    def rhs(x, f):
        w = 2 * m * ellipj(x, m)[0] ** 2 - energy
        return [f[1], w * f[0], f[3], w * f[2]]
    sol = solve_ivp(rhs, (0, 2 * ellipk(m)), [1, 0, 0, 1],
                    method="DOP853", rtol=1e-12, atol=1e-13)
    return 0.5 * (sol.y[0, -1] + sol.y[3, -1])


def k_numeric(energy, m):
    """Extended-zone k, valid for 0 < kL < 2 pi."""
    phase = np.arccos(half_trace(energy, m))
    if energy > 1 + m:
        phase = 2 * np.pi - phase
    return phase / (2 * ellipk(m))


def slope_numeric(energy, m, h=1e-3):
    f = [k_numeric(energy + j * h, m) for j in (-2, -1, 1, 2)]
    return (f[0] - 8 * f[1] + 8 * f[2] - f[3]) / (12 * h)


def k_quadrature(energy, m):
    """k from the phase of the explicit Bloch wave."""
    half = ellipk(m)
    integral = quad(lambda x: 1 / abs(product_function(x, energy, m)),
                    0, half, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    return np.sqrt(cubic(energy, m)) * integral / half


ORDERS = np.arange(-24, 25)


def plane_waves(k, m):
    """Eigenvalues and eigenvectors of the Bloch Hamiltonian."""
    length, points = 2 * ellipk(m), 256
    x = np.arange(points) * length / points
    coef = np.fft.fft(2 * m * ellipj(x, m)[0] ** 2).real / points
    matrix = coef[(ORDERS[:, None] - ORDERS[None, :]) % points]
    matrix = matrix + np.diag((k + 2 * np.pi * ORDERS / length) ** 2)
    return np.linalg.eigh(matrix)


def edge_mass(edge, m):
    """Magnitude of effective mass / M at a band edge, from the formula."""
    others = [e for e in (m, 1.0, 1 + m) if abs(e - edge) > 1e-12]
    return (edge - centre(m)) ** 2 / abs(np.prod([edge - e for e in others]))


def kappa_from_formula(m):
    """Largest kappa in the gap: integral of the formula from E = 1 to E = c."""
    c = centre(m)
    return quad(lambda t: (c - 1 - t * t)
                / np.sqrt((1 + t * t - m) * (m - t * t)),
                0, np.sqrt(c - 1))[0]


def strongest_decay(m):
    """Energy and value of the largest kappa in the gap, by transfer matrix."""
    best = minimize_scalar(lambda e: half_trace(e, m), bounds=(1, 1 + m),
                           method="bounded", options={"xatol": 1e-8})
    return best.x, np.arccosh(-best.fun) / (2 * ellipk(m))


# Symbolic identity for the product function, with s = sn^2
s, ms, es = sp.symbols("s m E")
s_prime_sq = 4 * s * (1 - s) * (1 - ms * s)
s_second = sp.diff(s_prime_sq, s) / 2
ys = es - 1 - ms + ms * s
identity = (2 * ys * ms * s_second - ms**2 * s_prime_sq
            - 4 * (2 * ms * s - es) * ys**2
            - 4 * (es - ms) * (es - 1) * (es - 1 - ms))
assert sp.expand(identity) == 0

worst_slope = 0.0
for m in (0.3, 0.5, 0.8):
    K, c = ellipk(m), centre(m)
    L = 2 * K
    G = 2 * np.pi / L
    assert 1 < c < 1 + m

    # Period average of m sn^2
    mean_msn2 = quad(lambda x: m * ellipj(x, m)[0] ** 2, 0, K)[0] / K
    assert abs(mean_msn2 - (1 - ellipe(m) / K)) < 1e-10

    # Band edges, and closure of the higher gaps
    at_zero = plane_waves(0.0, m)[0]
    at_boundary = plane_waves(np.pi / L, m)[0]
    assert abs(at_zero[0] - m) < 1e-9
    assert np.allclose(at_boundary[:2], [1, 1 + m], atol=1e-9)
    assert abs(at_zero[2] - at_zero[1]) < 1e-9
    assert abs(at_zero[4] - at_zero[3]) < 1e-9
    assert abs(at_boundary[3] - at_boundary[2]) < 1e-9

    # Wave number and its derivative in both bands
    for energy in (m + 0.35 * (1 - m), m + 0.6 * (1 - m), 1.4 + m):
        assert abs(k_quadrature(energy, m) - k_numeric(energy, m)) < 1e-8
        error = abs(slope_numeric(energy, m) / slope_formula(energy, m) - 1)
        worst_slope = max(worst_slope, error)
        assert error < 1e-5

    # Bloch density is proportional to the product function
    for band in (0, 1):
        values, vectors = plane_waves(0.3 * G, m)
        x = np.arange(200) * L / 200
        wave = np.exp(1j * G * np.outer(x, ORDERS)) @ vectors[:, band]
        density = abs(wave) ** 2
        predicted = abs(product_function(x, values[band], m))
        assert np.allclose(density / density.mean(),
                           predicted / predicted.mean(), atol=1e-7)

    # A high band, beyond many closed gaps: slope and asymptotic energy
    h, high = 1e-3, 16
    k_high = 8.3 * G
    e_high = plane_waves(0.3 * G, m)[0][high]
    velocity = (plane_waves(0.3 * G + h, m)[0][high]
                - plane_waves(0.3 * G - h, m)[0][high]) / (2 * h)
    assert abs(velocity * slope_formula(e_high, m) - 1) < 1e-7
    assert abs(e_high - k_high**2 - 2 * mean_msn2) < 5e-3

    # Curvature at each edge
    d = 2e-3
    for edge, k0, band, sign in ((m, 0.0, 0, 1), (1.0, np.pi / L, 0, -1),
                                 (1 + m, np.pi / L, 1, 1)):
        curvature = (plane_waves(k0 + d, m)[0][band] - edge) / d**2
        assert abs(sign * curvature * edge_mass(edge, m) - 1) < 1e-3

    # Integrals over the lower band and over the gap
    band_integral = quad(lambda a: (c - m - (1 - m) * np.sin(a) ** 2)
                         / np.sqrt(1 - (1 - m) * np.sin(a) ** 2),
                         0, np.pi / 2)[0]
    gap_integral = quad(lambda a: (1 + m * np.sin(a) ** 2 - c)
                        / np.sqrt(1 - m + m * np.sin(a) ** 2),
                        0, np.pi / 2)[0]
    assert abs(band_integral - np.pi / L) < 1e-9
    assert abs(gap_integral) < 1e-9

    # Location and size of the strongest decay in the gap
    e_decay, kappa = strongest_decay(m)
    assert abs(e_decay - c) < 3e-5
    assert abs(kappa - kappa_from_formula(m)) < 1e-8

# Worked example
m = 0.8
K, c = ellipk(m), centre(m)
L = 2 * K
e_decay, kappa = strongest_decay(m)
print("Reduced units: length l, energy hbar^2/(2 M l^2)")
print(f"elliptic parameter m = {m:.1f}")
print(f"K(m) = {K:.6f}, E(m) = {ellipe(m):.6f}")
print(f"E(m)/K(m) = {ellipe(m) / K:.6f}")
print(f"period L = {L:.6f} l")
print(f"zone boundary pi/L = {np.pi / L:.6f} 1/l")
print(f"potential maximum = {2 * m:.3f} energy units")
print(f"potential average = {2 * (1 - ellipe(m) / K):.6f} energy units")
edges = plane_waves(0, m)[0][:1].tolist()
edges += plane_waves(np.pi / L, m)[0][:2].tolist()
print("band edges by diagonalization = "
      + ", ".join(f"{e:.6f}" for e in edges) + " energy units")
print(f"lower band width = {edges[1] - edges[0]:.6f} energy units")
print(f"gap = {edges[2] - edges[1]:.6f} energy units")
print(f"c by formula = {c:.6f} energy units")
print(f"energy of strongest decay in gap, numerical = {e_decay:.4f} energy units")
print(f"middle of gap = {(edges[1] + edges[2]) / 2:.4f} energy units")
print("k in 1/l; dk/dE in 1/(l energy unit):")
for energy in (0.85, 0.90, 0.95, 2.00, 2.50):
    print(f"E = {energy:.2f}: P = {cubic(energy, m):.6f}, "
          f"k = {k_quadrature(energy, m):.6f}, "
          f"formula dk/dE = {slope_formula(energy, m):.6f}, "
          f"numerical dk/dE = {slope_numeric(energy, m):.6f}")
for edge, sign in ((m, 1), (1.0, -1), (1 + m, 1)):
    print(f"effective mass/M at E = {edge:.1f}: "
          f"{sign * edge_mass(edge, m):.6f}")
print(f"largest kappa in gap, numerical = {kappa:.6f} 1/l")
print(f"largest kappa in gap, integrated formula = {kappa_from_formula(m):.6f} 1/l")
print(f"shortest amplitude decay length in gap = {1 / kappa:.6f} l")
print(f"largest relative slope error in tests = {worst_slope:.1e}")
bohr_nm = physical_constants["Bohr radius"][0] * 1e9
unit_ev = physical_constants["Hartree energy in eV"][0] / 2
print("Conversion for an electron with l = 1 bohr:")
print(f"energy unit = {unit_ev:.4f} eV")
print(f"period = {L * bohr_nm:.4f} nm")
print(f"gap = {(edges[2] - edges[1]) * unit_ev:.4f} eV")
print(f"shortest decay length in gap = {bohr_nm / kappa:.4f} nm")
print("tests ok")
```

Output:

```
Reduced units: length l, energy hbar^2/(2 M l^2)
elliptic parameter m = 0.8
K(m) = 2.257205, E(m) = 1.178490
E(m)/K(m) = 0.522101
period L = 4.514411 l
zone boundary pi/L = 0.695903 1/l
potential maximum = 1.600 energy units
potential average = 0.955797 energy units
band edges by diagonalization = 0.800000, 1.000000, 1.800000 energy units
lower band width = 0.200000 energy units
gap = 0.800000 energy units
c by formula = 1.322101 energy units
energy of strongest decay in gap, numerical = 1.3221 energy units
middle of gap = 1.4000 energy units
k in 1/l; dk/dE in 1/(l energy unit):
E = 0.85: P = 0.007125, k = 0.266592, formula dk/dE = 2.796487, numerical dk/dE = 2.796487
E = 0.90: P = 0.009000, k = 0.388397, formula dk/dE = 2.224669, numerical dk/dE = 2.224669
E = 0.95: P = 0.006375, k = 0.499386, formula dk/dE = 2.330189, numerical dk/dE = 2.330189
E = 2.00: P = 0.240000, k = 0.948481, formula dk/dE = 0.691877, numerical dk/dE = 0.691877
E = 2.50: P = 1.785000, k = 1.213131, formula dk/dE = 0.440817, numerical dk/dE = 0.440817
effective mass/M at E = 0.8: 1.362949
effective mass/M at E = 1.0: -0.648433
effective mass/M at E = 1.8: 0.285484
largest kappa in gap, numerical = 0.281788 1/l
largest kappa in gap, integrated formula = 0.281788 1/l
shortest amplitude decay length in gap = 3.548763 l
largest relative slope error in tests = 8.4e-09
Conversion for an electron with l = 1 bohr:
energy unit = 13.6057 eV
period = 0.2389 nm
gap = 10.8846 eV
shortest decay length in gap = 0.1878 nm
tests ok
```
